# Why Relabelling Identical Atoms in One Endpoint Can Change a Migration Barrier: a program that tests the result

```python
# RESULT UNDER TEST: exchanging the labels of identical atoms in ONE endpoint
# can switch a band from a direct interstitial hop to an interstitialcy hop,
# with a different barrier although the final structures are identical.
# Two atoms a,b move in a plane: R = (x_a, y_a, x_b, y_b), in nm.
# L is a lattice site; I-, I+ are interstitial sites. Energies are in eV.
# A = (a at I-, b at L), B = (a at I+, b at L), PB = (a at L, b at I+).
# The host is frozen: three Gaussian wells per atom and a harmonic channel wall.
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.optimize import minimize, root
from scipy.sparse.csgraph import connected_components

SITE_L = np.array([0.0, 0.0])
SITE_M = np.array([-0.20, 0.09])
SITE_P = np.array([0.20, 0.09])
DEPTH_L, DEPTH_I = 2.5, 1.0
WELLS = [(DEPTH_L, SITE_L), (DEPTH_I, SITE_M), (DEPTH_I, SITE_P)]
WIDTH = 0.075
WALL, WALL_CENTRE = 100.0, 0.045
PAIR, PAIR_REF, PAIR_DECAY = 0.10, 0.22, 0.035
TEMPERATURE = 900.0
MASS_U = 15.999

KT = const.k * TEMPERATURE / const.e
HBAR = const.hbar / const.e
MASS = MASS_U * const.atomic_mass * 1e-18 / const.e  # eV s^2 / nm^2


def energy(R, wall=WALL):
    R = np.asarray(R, dtype=float)
    total = np.zeros(R.shape[:-1])
    for p in (R[..., :2], R[..., 2:]):
        for depth, centre in WELLS:
            d2 = np.sum((p - centre)**2, axis=-1)
            total = total - depth * np.exp(-d2 / (2 * WIDTH**2))
        total = total + 0.5 * wall * (p[..., 1] - WALL_CENTRE)**2
    r = np.sqrt(np.sum((R[..., :2] - R[..., 2:])**2, axis=-1))
    return total + PAIR * np.exp(-(r - PAIR_REF) / PAIR_DECAY)


def gradient(R, wall=WALL):
    R = np.asarray(R, dtype=float)
    g = np.zeros_like(R)
    for k in (0, 2):
        p = R[..., k:k + 2]
        for depth, centre in WELLS:
            d = p - centre
            e = np.exp(-np.sum(d * d, axis=-1, keepdims=True) / (2 * WIDTH**2))
            g[..., k:k + 2] += depth * e * d / WIDTH**2
        g[..., k + 1] += wall * (p[..., 1] - WALL_CENTRE)
    d = R[..., :2] - R[..., 2:]
    r = np.sqrt(np.sum(d * d, axis=-1, keepdims=True))
    pull = -PAIR / PAIR_DECAY * np.exp(-(r - PAIR_REF) / PAIR_DECAY) * d / r
    g[..., :2] += pull
    g[..., 2:] -= pull
    return g


def hessian(R):
    step = 1e-5
    shift = step * np.eye(4)
    H = (gradient(R + shift) - gradient(R - shift)) / (2 * step)
    return 0.5 * (H + H.T)


def relax(R, wall=WALL):
    R = np.array(R, dtype=float)
    for _ in range(3000):
        R -= 4e-4 * gradient(R, wall)
    return R


def stationary(guess, wall=WALL):
    R = root(lambda q: gradient(q, wall), guess, tol=1e-12).x
    assert np.max(np.abs(gradient(R, wall))) < 1e-7
    return R


def relaxed_band(start, end, images=31):
    t = np.linspace(0, 1, images)
    path = start + t[:, None] * (end - start)
    for _ in range(3000):
        path[1:-1] -= 4e-4 * gradient(path[1:-1])
        lengths = np.linalg.norm(np.diff(path, axis=0), axis=1)
        arc = np.concatenate(([0.0], np.cumsum(lengths)))
        arc /= arc[-1]
        path = np.column_stack([np.interp(t, arc, path[:, j]) for j in range(4)])
    return path


# The analytic gradient against finite differences of the energy.
probe = np.array([-0.13, 0.07, 0.04, -0.02])
numeric = [(energy(probe + 1e-5 * e) - energy(probe - 1e-5 * e)) / 2e-5
           for e in np.eye(4)]
assert np.allclose(numeric, gradient(probe), atol=1e-4)

# Relaxed endpoints.
ideal_A = np.concatenate((SITE_M, SITE_L))
ideal_B = np.concatenate((SITE_P, SITE_L))
ideal_PB = np.concatenate((SITE_L, SITE_P))
A, B, PB = relax(ideal_A), relax(ideal_B), relax(ideal_PB)
E_A = float(energy(A))
eig_A = np.linalg.eigvalsh(hessian(A))
assert eig_A[0] > 0
assert np.allclose(B[[2, 3, 0, 1]], PB, atol=1e-8)

# The same band recipe is used twice; only the final labels differ.
saddles, barriers, modes, curvatures, bands = {}, {}, {}, {}, {}
for name, end in (("direct", B), ("interstitialcy", PB)):
    band = relaxed_band(A, end)
    S = stationary(band[np.argmax(energy(band))])
    values, vectors = np.linalg.eigh(hessian(S))
    assert values[0] < 0 < values[1]
    u = vectors[:, 0]
    ends = relax(np.array([S + 0.003 * u, S - 0.003 * u]))
    to_A = np.linalg.norm(ends - A, axis=1)
    to_end = np.linalg.norm(ends - end, axis=1)
    assert min(to_A[0] + to_end[1], to_A[1] + to_end[0]) < 1e-3
    saddles[name], modes[name], curvatures[name] = S, u, values
    barriers[name] = float(energy(S)) - E_A
    bands[name] = band
assert barriers["direct"] > barriers["interstitialcy"]

# Only the direct band crosses the surface x_a = x_b.
order_dir = bands["direct"][:, 0] - bands["direct"][:, 2]
order_icy = bands["interstitialcy"][:, 0] - bands["interstitialcy"][:, 2]
assert order_dir[0] < 0 < order_dir[-1]
assert np.max(order_icy) < 0

# Global minimum on x_a = x_b: a lower bound for every path from A to B.
xc, ya, yb = np.meshgrid(np.linspace(-0.3, 0.3, 61), np.linspace(-0.15, 0.25, 41),
                         np.linspace(-0.15, 0.25, 41), indexing="ij")
surface_energy = energy(np.stack((xc, ya, xc, yb), axis=-1))
best = np.unravel_index(np.argmin(surface_energy), surface_energy.shape)
surface_fit = minimize(lambda q: float(energy([q[0], q[1], q[0], q[2]])),
                       [xc[best], ya[best], yb[best]], method="BFGS")
surface_bound = float(surface_fit.fun) - E_A
assert abs(surface_bound - barriers["direct"]) < 1e-5

# Flood search over all labelled configurations, with no band and no gradient.
xs, ys = np.linspace(-0.26, 0.26, 27), np.linspace(-0.10, 0.20, 16)
grid = np.stack(np.meshgrid(xs, ys, xs, ys, indexing="ij"), axis=-1)
V = energy(grid)


def node(R):
    return tuple(int(np.argmin(np.abs(axis - q)))
                 for axis, q in zip((xs, ys, xs, ys), R))


def flood_barrier(start, end):
    i, j = node(start), node(end)
    low = max(V[i], V[j])
    high = low + 4.0
    for _ in range(12):
        level = 0.5 * (low + high)
        groups, _count = label(V <= level, structure=np.ones((3, 3, 3, 3)))
        if groups[i] == groups[j] and groups[i] > 0:
            high = level
        else:
            low = level
    return high - E_A


flood = {"direct": flood_barrier(A, B), "interstitialcy": flood_barrier(A, PB)}
for name in flood:  # tolerance: curvature times squared grid spacing of 0.02 nm
    assert abs(flood[name] - barriers[name]) < 0.08

# Harmonic rates against fluxes from grid integrals of the model potential.
# The grid box cuts off the edge of basin A, which raises both ratios by 1-2%.
# The direct flux is taken through x_a = x_b, which is not perpendicular to the
# unstable mode, so its ratio does not measure anharmonicity alone.
cell = (xs[1] - xs[0])**2 * (ys[1] - ys[0])**2
basin = (grid[..., 0] < grid[..., 2]) & (grid[..., 1] > grid[..., 3])
Z_A = np.sum(np.exp(-(V[basin] - E_A) / KT)) * cell


def flux_rate(basis, axes, keep):
    coords = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1)
    R = coords @ np.array(basis)
    weight = np.exp(-(energy(R) - E_A) / KT) * keep(R)
    volume = np.prod([axis[1] - axis[0] for axis in axes])
    return np.sqrt(KT / (2 * np.pi * MASS)) * np.sum(weight) * volume / Z_A


root2 = np.sqrt(2)
full_rate = {}
full_rate["direct"] = flux_rate(
    [[1 / root2, 0, 1 / root2, 0], [0, 1, 0, 0], [0, 0, 0, 1]],
    [np.linspace(-0.35, 0.35, 71), np.linspace(-0.15, 0.25, 41),
     np.linspace(-0.15, 0.25, 41)], lambda R: R[..., 1] > R[..., 3])
u = modes["interstitialcy"]
full_rate["interstitialcy"] = flux_rate(
    [[-1 / root2, 0, 1 / root2, 0], [0, 1 / root2, 0, 1 / root2],
     [u[3], u[0], u[3], -u[0]]],
    [np.linspace(0, 0.4, 41), np.linspace(-0.2, 0.3, 51),
     np.linspace(-0.2, 0.2, 41)], lambda R: R[..., 0] < R[..., 2])

rate, prefactor, wigner, crossover, zero_point = {}, {}, {}, {}, {}
for name in barriers:
    stable = curvatures[name][1:]
    prefactor[name] = (np.sqrt(np.prod(eig_A) / np.prod(stable) / MASS)
                       / (2 * np.pi))
    rate[name] = prefactor[name] * np.exp(-barriers[name] / KT)
    # Harmonic theory omits anharmonicity, so agreement within 2x is required.
    assert 0.5 < full_rate[name] / rate[name] < 2.0
    omega = np.sqrt(-curvatures[name][0] / MASS)
    wigner[name] = 1 + (HBAR * omega / KT)**2 / 24
    crossover[name] = HBAR * omega / (2 * np.pi * const.k / const.e)
    zero_point[name] = 0.5 * HBAR * (np.sum(np.sqrt(stable / MASS))
                                     - np.sum(np.sqrt(eig_A / MASS)))

# Sensitivity to wall stiffness: the channel wall is made 20 percent softer.
# The host stays frozen, so this does not estimate its relaxation.
soft_wall = 0.8 * WALL
soft_A = relax(A, soft_wall)
soft = {name: float(energy(stationary(S, soft_wall), soft_wall)
                    - energy(soft_A, soft_wall)) for name, S in saddles.items()}


# Label classes joined by interstitialcy hops round one lattice site.
def label_classes(sites):
    states = [(site, atom) for site in range(sites) for atom in (0, 1)]
    links = np.array([[int(s[0] != t[0] and s[1] != t[1]) for t in states]
                      for s in states])
    return connected_components(links, directed=False)[0]


classes_two, classes_three = label_classes(2), label_classes(3)
assert classes_two == 2 and classes_three == 1


def displacement(end):
    return np.linalg.norm((end - ideal_A).reshape(2, 2), axis=1)


move_B, move_PB = displacement(ideal_B), displacement(ideal_PB)
assert np.sum(move_PB**2) < np.sum(move_B**2)
assert np.sum(move_PB) > np.sum(move_B)


def show(R):
    return " ".join(f"{q:.4f}" for q in R)


print(f"well depths L, I: {DEPTH_L:.2f}, {DEPTH_I:.2f} eV; width {WIDTH:.3f} nm")
print(f"sites I-, L, I+: {SITE_M}, {SITE_L}, {SITE_P} nm")
print(f"wall stiffness {WALL:.0f} eV/nm^2; centre y = {WALL_CENTRE:.3f} nm")
print(f"pair energy {PAIR:.2f} eV at {PAIR_REF:.2f} nm; decay {PAIR_DECAY:.3f} nm")
print(f"temperature {TEMPERATURE:.0f} K; kT {KT:.5f} eV; mass {MASS_U:.3f} u")
print("coordinates below: x_a y_a x_b y_b in nm")
print("A :", show(A))
print("B :", show(B))
print("PB:", show(PB))
print(f"energies A, B, PB: {E_A:.5f}, {energy(B):.5f}, {energy(PB):.5f} eV")
print(f"ideal moves a,b for A to B: {move_B[0]:.4f}, {move_B[1]:.4f} nm")
print(f"ideal moves a,b for A to PB: {move_PB[0]:.4f}, {move_PB[1]:.4f} nm")
print(f"sum of lengths B, PB: {move_B.sum():.4f}, {move_PB.sum():.4f} nm")
print(f"sum of squares B, PB: {np.sum(move_B**2):.4f}, {np.sum(move_PB**2):.4f} nm^2")
for name in barriers:
    print(f"--- {name} ---")
    print("saddle:", show(saddles[name]))
    print(f"barrier: {barriers[name]:.4f} eV; flood search {flood[name]:.3f} eV")
    print(f"lowest two curvatures: {curvatures[name][0]:.1f}, "
          f"{curvatures[name][1]:.1f} eV/nm^2")
    print(f"harmonic prefactor: {prefactor[name]:.3e} 1/s")
    print(f"harmonic rate: {rate[name]:.3e} 1/s")
    print(f"grid flux / harmonic rate: {full_rate[name] / rate[name]:.3f}")
    print(f"Wigner tunnelling factor: {wigner[name]:.4f}")
    print(f"tunnelling crossover temperature: {crossover[name]:.1f} K")
    print(f"zero-point barrier shift: {zero_point[name]:.4f} eV")
    print(f"barrier with 20% softer wall: {soft[name]:.4f} eV")
print("--- comparison ---")
print(f"lower bound from x_a = x_b: {surface_bound:.4f} eV")
print(f"largest x_a-x_b on interstitialcy band: {np.max(order_icy):.4f} nm")
print(f"barrier difference: {barriers['direct'] - barriers['interstitialcy']:.4f} eV")
print(f"rate ratio interstitialcy/direct: {rate['interstitialcy'] / rate['direct']:.3e}")
print(f"summed harmonic rate: {sum(rate.values()):.4e} 1/s")
print(f"label classes with 2, 3 interstitial sites: {classes_two}, {classes_three}")
print("OK")
```

Output:

```
well depths L, I: 2.50, 1.00 eV; width 0.075 nm
sites I-, L, I+: [-0.2   0.09], [0. 0.], [0.2  0.09] nm
wall stiffness 100 eV/nm^2; centre y = 0.045 nm
pair energy 0.10 eV at 0.22 nm; decay 0.035 nm
temperature 900 K; kT 0.07756 eV; mass 15.999 u
coordinates below: x_a y_a x_b y_b in nm
A : -0.2071 0.0747 0.0061 0.0078
B : 0.2071 0.0747 -0.0061 0.0078
PB: -0.0061 0.0078 0.2071 0.0747
energies A, B, PB: -3.31503, -3.31503, -3.31503 eV
ideal moves a,b for A to B: 0.4000, 0.0000 nm
ideal moves a,b for A to PB: 0.2193, 0.2193 nm
sum of lengths B, PB: 0.4000, 0.4386 nm
sum of squares B, PB: 0.1600, 0.0962 nm^2
--- direct ---
saddle: -0.0000 0.1082 0.0000 -0.0381
barrier: 1.5321 eV; flood search 1.546 eV
lowest two curvatures: -136.9, 126.4 eV/nm^2
harmonic prefactor: 5.755e+12 1/s
harmonic rate: 1.515e+04 1/s
grid flux / harmonic rate: 1.063
Wigner tunnelling factor: 1.0025
tunnelling crossover temperature: 34.9 K
zero-point barrier shift: -0.0058 eV
barrier with 20% softer wall: 1.4457 eV
--- interstitialcy ---
saddle: -0.0803 0.0198 0.0803 0.0198
barrier: 0.8399 eV; flood search 0.841 eV
lowest two curvatures: -135.8, 184.2 eV/nm^2
harmonic prefactor: 6.333e+12 1/s
harmonic rate: 1.255e+08 1/s
grid flux / harmonic rate: 1.026
Wigner tunnelling factor: 1.0025
tunnelling crossover temperature: 34.8 K
zero-point barrier shift: -0.0120 eV
barrier with 20% softer wall: 0.8503 eV
--- comparison ---
lower bound from x_a = x_b: 1.5321 eV
largest x_a-x_b on interstitialcy band: -0.1605 nm
barrier difference: 0.6923 eV
rate ratio interstitialcy/direct: 8.280e+03
summed harmonic rate: 1.2548e+08 1/s
label classes with 2, 3 interstitial sites: 2, 1
OK
```
